# Gap, mass and thickness of a film from its electron subbands

## The readings

A film of Hg$_{0.8}$Cd$_{0.2}$Te confines electrons between $z=0$ and $z=L$. Its gap $E_g$, band-edge electron mass $m$ and thickness $L$ are unknown. Three readings will fix them, and a fourth will test the model.

The readings below are made up for this exercise and rounded as data are. What you infer from them describes this model film and is no measured property of the alloy.

| Reading | Value | Standard uncertainty |
|---|---|---|
| cyclotron mass $m_1$, first subband | 0.01031 $m_e$ | 0.00005 $m_e$ |
| cyclotron mass $m_2$, second subband | 0.01603 $m_e$ | 0.00005 $m_e$ |
| spacing $E_{21}=E_2-E_1$ | 34.3 meV | 0.1 meV |
| spacing $E_{31}=E_3-E_1$ | 73.5 meV | 0.1 meV |

Here $m_e$ is the free-electron mass. The energies $E_n$ are subband bottoms, at in-plane wave vector $k=0$, counted from the conduction-band edge. The cyclotron masses describe in-plane motion in the limit $k\to0$. The four errors are taken as independent, and the uncertainties include rounding.

**Stop and predict.** In a parabolic band, how would $m_1$ and $m_2$ compare?

They would be equal, because $E=\hbar^2(k_z^2+k^2)/(2m)$ gives the same in-plane curvature in every subband. The readings differ by 81 times the standard uncertainty of their difference. The model therefore needs an in-plane mass that grows with energy.

## Step 1: the bands and the walls

Take one conduction state with amplitude $s$ and three valence states with amplitudes $p_x,p_y,p_z$. The valence states lie at $-E_g$, with $E_g>0$. A real coupling $P$ links the two groups in proportion to the wave vector. All other bands, the free-electron kinetic term, strain and band bending are left out. Spin doubles every level.

Put the in-plane wave vector along $x$ and replace $k_z$ by $-i\,d/dz$. Then

$$E s=iPk\,p_x+P\frac{dp_z}{dz},\qquad (E+E_g)p_x=-iPk\,s,\qquad (E+E_g)p_z=-P\frac{ds}{dz},$$

and $p_y=0$ for $E>0$.

**Stop and predict.** Eliminate $p_x$ and $p_z$. What kind of equation is left for $s$?

It is a Schrödinger-like equation whose eigenvalue enters quadratically:

$$E(E+E_g)\,s=P^2\left(k^2-\frac{d^2}{dz^2}\right)s .$$

The walls are modelled by $s(0)=s(L)=0$. The solutions are $s\propto\sin(k_nz)$ with $k_n=n\pi/L$ and $n=1,2,3,\dots$ With the definition $m=\hbar^2E_g/(2P^2)$ the energies obey

$$E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2(k_n^2+k^2)}{2m}. \tag{1}$$

The positive root is

$$E=\frac{E_g}{2}\left[\sqrt{1+\frac{2\hbar^2(k_n^2+k^2)}{mE_g}}-1\right],$$

and $E_n$ is its value at $k=0$.

## Step 2: what the cyclotron mass measures

The semiclassical cyclotron mass is $m_c=(\hbar^2/2\pi)\,dA/dE$, where $A=\pi k^2$ is the area enclosed by the orbit in the plane of $k$. This equals $\hbar^2k\,(dE/dk)^{-1}$. Differentiating (1) at fixed $n$ gives

$$\left(1+\frac{2E}{E_g}\right)\frac{dE}{dk}=\frac{\hbar^2k}{m},\qquad\text{so}\qquad m_c=m\left(1+\frac{2E}{E_g}\right).$$

The same mass sets the density of states. With both spins, the states of one subband below energy $E$ number $k^2/(2\pi)$ per unit area, and the derivative of this with respect to $E$ is $m_c/(\pi\hbar^2)$.

At the subband bottoms, write $m_n$ for $m_c$ and $\sigma=2m/E_g$ for the growth of mass per energy. Then

$$m_n=m+\sigma E_n. \tag{2}$$

**Stop and predict.** Equation (2) is linear in energy. What simple law does the square $m_n^2$ follow as $n$ changes?

Square (2) and use (1) at $k=0$:

$$m_n^2=m^2\left[1+\frac{4E_n}{E_g}\left(1+\frac{E_n}{E_g}\right)\right]=m^2+\sigma\hbar^2k_n^2 .$$

Since $k_n^2$ is proportional to $n^2$,

$$m_n^2=m^2+b\,n^2,\qquad b=\frac{\sigma\pi^2\hbar^2}{L^2}. \tag{3}$$

The squared masses lie on a straight line against $n^2$, and its intercept at $n=0$ is the squared band-edge mass.

## Step 3: invert the readings

**Stop and predict.** Which unknown can you find from the two masses alone, without any energy?

Equation (3) for $n=1$ and $n=2$ contains $m$ and $b$. Eliminating $b$ leaves

$$m=\sqrt{\frac{4m_1^2-m_2^2}{3}} . \tag{4}$$

The spacing now supplies an energy scale. By (2), $\sigma=(m_2-m_1)/E_{21}$, and $E_g=2m/\sigma$ becomes

$$E_g=\frac{2m\,E_{21}}{m_2-m_1}. \tag{5}$$

For the thickness, (3) gives $m_2^2-m_1^2=3\sigma\pi^2\hbar^2/L^2$, while (2) gives $m_2-m_1=\sigma E_{21}$. Dividing the first by the second removes $\sigma$:

$$m_1+m_2=\frac{3\pi^2\hbar^2}{L^2E_{21}},\qquad L=\pi\hbar\sqrt{\frac{3}{(m_1+m_2)E_{21}}} . \tag{6}$$

So the spacing is that of a parabolic well whose mass is the arithmetic mean of the two cyclotron masses.

Before inserting numbers, check that the readings are admissible. Positive $m^2$ and $b$ in (3) require $m_1<m_2<2m_1$. The measured ratio $\rho=m_2/m_1$ is 1.55, which lies between 1 and 2.

The inferred values are

- $m$ = 0.00749 $m_e$,
- $E_g$ = 89.8 meV,
- $L$ = 50.0 nm.

## Step 4: keep two masses apart

The first subband lies at $E_1=(m_1-m)/\sigma$, which is 16.9 meV.

**Stop and predict.** Someone computes this energy as $\pi^2\hbar^2/(2m_1L^2)$, using the cyclotron mass. Is the result too high or too low?

Define the confinement mass $M_n$ by $E_n=\hbar^2k_n^2/(2M_n)$. Equation (1) at $k=0$ then gives

$$M_n=m\left(1+\frac{E_n}{E_g}\right)=\frac{m+m_n}{2}.$$

This is smaller than $m_n$, so the cyclotron mass makes the energy too low. It would give 14.6 meV. The confinement mass of the first subband is 0.00890 $m_e$, and it reproduces the value of $E_1$ above.

## Step 5: carry the errors through

Write $x_1=\delta m_1/m_1$, $x_2=\delta m_2/m_2$ and $d=\delta E_{21}/E_{21}$ for small relative errors. The first-order changes follow from the logarithms of (4), (5) and (6).

From (4),

$$\frac{\delta m}{m}=\alpha x_1-(\alpha-1)x_2,\qquad \alpha=\frac{4m_1^2}{4m_1^2-m_2^2}.$$

From (5), with this expression inserted,

$$\frac{\delta E_g}{E_g}=d+\gamma(x_1-x_2),\qquad \gamma=\frac{4}{4-\rho^2}+\frac{1}{\rho-1}.$$

From (6),

$$\frac{\delta L}{L}=-\frac d2-\frac{m_1x_1+m_2x_2}{2(m_1+m_2)}.$$

**Stop and predict.** Suppose a calibration fault makes both masses too large by the same fraction $x$. Which inferred quantity stays unchanged?

The gap does, since $x_1-x_2=0$. The band-edge mass rises by the fraction $x$, and the thickness falls by $x/2$.

For independent errors, add the separate contributions in quadrature. Let $u_1$, $u_2$ and $u_E$ be the relative standard uncertainties of $m_1$, $m_2$ and $E_{21}$. For the gap,

$$\frac{u(E_g)}{E_g}=\sqrt{u_E^2+\gamma^2(u_1^2+u_2^2)} .$$

Here $\alpha$ is 2.53 and $\gamma$ is 4.33. The results are

| Quantity | Value | Standard uncertainty | Relative, in percent |
|---|---|---|---|
| $m$ | 0.00749 $m_e$ | 9.8 × 10⁻⁵ $m_e$ | 1.3 |
| $E_g$ | 89.8 meV | 2.3 meV | 2.5 |
| $L$ | 50.0 nm | 0.099 nm | 0.20 |

The thickness comes out with the smallest relative uncertainty and the gap with the largest. The sum of the masses enters $L$ under a square root. In the gap, an error of $m_1$ or $m_2$ acts through both the band-edge mass and the mass difference, and the two effects add up to $\gamma$.

You can check the linear rule by brute force. Raise $m_1$ by its standard uncertainty and repeat the inversion: the gap rises by 1.90 meV. The linear rule gives 1.89 meV.

**Stop and predict.** Could a much thicker or much thinner film reduce $\gamma$ without limit?

It could not. As $L$ grows, (3) gives $\rho\to1$ and the term $1/(\rho-1)$ diverges: the two masses become too similar. As $L$ shrinks, $\rho\to2$ and the term $4/(4-\rho^2)$ diverges: the intercept in (3) becomes a small difference of large numbers. Both terms are convex for $1<\rho<2$, so there is one minimum. It lies at $\rho$ = 1.50, where $\gamma$ = 4.29. The film in this exercise has a $\gamma$ less than 2 percent above that minimum.

## Step 6: test the model with the unused reading

Three readings determined three parameters, so their agreement with the model tests nothing further. The spacing $E_{31}$ does.

**Stop and predict.** Find $m_3$ from the straight line (3), then turn it into an energy.

Extrapolation to $n=3$ gives

$$m_3=\sqrt{\frac{8m_2^2-5m_1^2}{3}},\qquad E_{31}=E_{21}\,\frac{m_3-m_1}{m_2-m_1}. \tag{7}$$

The predicted spacing is 73.3 meV.

Its uncertainty must be traced back to the readings, because the errors of $m$, $E_g$ and $L$ share the same sources and are correlated. The logarithm of (7) yields

$$\frac{\delta E_{31}}{E_{31}}=d+\kappa(x_2-x_1),\qquad \kappa=\frac{8m_2^2}{3m_3(m_3-m_1)}-\frac{m_2}{m_2-m_1}.$$

Here $\kappa$ is −0.317. The prediction has a standard uncertainty of 0.25 meV. The reading of 73.5 meV differs from it by 0.16 meV, which is less than the combined standard uncertainty of 0.27 meV. The fourth reading is consistent with the model.

A parabolic well with the same walls has $E_n\propto n^2$ and thus $E_{31}=\tfrac83E_{21}$, or 91.5 meV. The reading rules that out by 63 combined standard uncertainties.

## Last step: would the two spacings give the gap?

Suppose the mass readings were missing. The ratio $E_{31}/E_{21}$ depends on $\rho$ alone, by (7), and (5) with (4) turns $\rho$ and $E_{21}$ into a gap.

**Stop and predict.** Will this route give a smaller or a larger uncertainty of the gap?

Let $d_3$ be the relative error of the reading $E_{31}$. Inverting (7) to first order gives $\delta\rho/\rho=(d_3-d)/\kappa$. The gap error is $d-\gamma\,\delta\rho/\rho$, hence

$$\frac{\delta E_g}{E_g}=d+\Gamma(d_3-d),\qquad \Gamma=-\frac{\gamma}{\kappa}.$$

The amplification factor $\Gamma$ is 13.7 at the fitted $\rho$. With the stated uncertainties of the spacings, the gap would be uncertain by 4.1 percent, compared with 2.5 percent from the masses and one spacing. The small $|\kappa|$ that makes $E_{31}$ easy to predict also makes it a weak source for the gap.